# Why Stevens operators miss the sixth-rank crystal field in Sm3+: verification in Python

```python
# Sm3+ (4f^5, term 6H: L=5, S=5/2).  H = lam L.S + V,  V = sum B^k_q sum_i C^k_q(i),
# C = sqrt(4pi/(2k+1)) Y.  m = L+2S (moment = -muB m).  P projects on J=5/2, D = E(7/2)-E(5/2).
# Under test, for a rank-6 field alone and to leading order: P C6q P = 0; dm = -(2/D) P V6 S P is pure rank 5 and comes from J'=7/2 only;
# gpar = 2 gJ M - 4 kappa p5 B60/D, p5=(1,-5,10) for M=5/2,3/2,1/2, kappa=850/99099;
# gperp(1/2) = 6/7 + 20 kappa B60/D; gperp(5/2) = 4 sqrt(231) kappa |B66|/D;
# level shifts from B60 alone, -sum_J' |<J'M|V|5/2 M>|^2/E_J', involve all J'=7/2..15/2.  Energies in cm^-1.
import numpy as np, sympy as sp, scipy.constants as sc
from itertools import combinations
from math import factorial as F, pi, sqrt
from scipy.special import lpmv
from scipy.sparse import csr_matrix
from scipy.linalg import eigh
from sympy.physics.wigner import wigner_3j as w3, wigner_6j as w6
R = sp.Rational
def f(a, n=4): return " ".join(f"{float(x):.{n}f}" for x in a)
D, B60, B66, B40 = 1000.0, 500.0, 400.0, 1000.0
lam = 2*D/7
# one-electron Gaunt matrices by quadrature
xg, wg = np.polynomial.legendre.leggauss(16)
def th(l, m):
    a = abs(m)
    return sqrt((2*l+1)/(4*pi)*F(l-a)/F(l+a))*lpmv(a, l, xg)*((-1)**a if m < 0 else 1)
def c1(k, q):
    c = np.zeros((7, 7))
    for m in range(-3, 4):
        if abs(m+q) <= 3:
            c[m+q+3, m+3] = 2*pi*sqrt(4*pi/(2*k+1))*np.sum(wg*th(3, m+q)*th(k, q)*th(3, m))
    return c
c6 = {m: sp.simplify((-1)**abs(m)*7*w3(3,6,3,0,0,0)*w3(3,6,3,-m,0,m)) for m in range(-3, 4)}
assert np.allclose(np.diag(c1(6, 0)), [float(c6[m]) for m in range(-3, 4)], atol=1e-13)
# f^5 determinant space
dets = [sum(1 << a for a in c) for c in combinations(range(14), 5)]
ix = {d: i for i, d in enumerate(dets)}; N = len(dets)
par = lambda x, a: 1 - 2*(bin(x & ((1 << a)-1)).count("1") & 1)
hop = []
for col, d in enumerate(dets):
    for b in range(14):
        if d >> b & 1:
            e = d ^ (1 << b); s = par(d, b)
            for a in range(14):
                if not e >> a & 1: hop.append((ix[e | 1 << a], col, a, b, s*par(e, a)))
hop = np.array(hop)
def one(h):
    v = h[hop[:, 2], hop[:, 3]]*hop[:, 4]; z = abs(v) > 1e-14
    return csr_matrix((v[z], (hop[z, 0], hop[z, 1])), shape=(N, N))
lz = np.diag(np.arange(-3., 4)); lp = np.diag([sqrt(12-m*(m+1)) for m in range(-3, 3)], -1)
sz = np.diag([.5, -.5]); sp_ = np.array([[0., 1], [0, 0]]); I7, I2 = np.eye(7), np.eye(2)
U = {(k, q): one(np.kron(c1(k, q), I2)) for k in (2, 4, 6) for q in range(-k, k+1)}
LZ, LP, SZ, SP = one(np.kron(lz, I2)), one(np.kron(lp, I2)), one(np.kron(I7, sz)), one(np.kron(I7, sp_))
LSf = one(np.kron(lz, sz) + .5*(np.kron(lp, sp_.T) + np.kron(lp.T, sp_)))
MZf = LZ + 2*SZ; MXf = .5*(LP + LP.T) + (SP + SP.T)
twoMf = np.rint(2*(LZ + SZ).diagonal()).astype(int)
v = np.zeros(N); v[ix[sum(1 << (2*(m+3)) for m in (3, 2, 1, 0, -1))]] = 1
assert np.linalg.norm(LP @ v) < 1e-12
bas = [v]
for _ in range(10):
    u = LP.T @ bas[-1]; bas.append(u/np.linalg.norm(u))
bas = np.array(bas).T
CL = {kq: bas.T @ (U[kq] @ bas) for kq in U}
top = -(c6[-3] + c6[-2]); RL = top/w3(5,6,5,-5,0,5)
for q in range(-6, 7):
    for M in range(-5, 6):
        if abs(M+q) <= 5:
            assert abs(CL[6, q][5-M-q, 5-M] - float((-1)**(5-M-q)*w3(5,6,5,-M-q,q,M)*RL)) < 1e-12
vML = [sp.simplify((-1)**(5-M)*w3(5,6,5,-M,0,M)*RL) for M in range(5, -1, -1)]
# 66 states of 6H in the |J M> basis
def ang(j):
    m = j - np.arange(int(2*j+1))
    return np.diag(m), np.diag(np.sqrt(j*(j+1) - m[1:]*(m[1:]+1)), 1)
Lz, Lp = ang(5.); Sz, Sp = ang(2.5); E11, E6 = np.eye(11), np.eye(6)
LS = np.kron(Lz, Sz) + .5*(np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))
Jz = np.kron(Lz, E6) + np.kron(E11, Sz); Jp = np.kron(Lp, E6) + np.kron(E11, Sp)
W, twoJ, twoM = [], [], []
for tj in range(5, 16, 2):
    i = np.where(abs(np.diag(Jz) - tj/2) < 1e-9)[0]
    u = np.zeros(66); u[i] = eigh(LS[np.ix_(i, i)])[1][:, 0]
    for tm in range(tj, -tj-1, -2):
        W.append(u/np.linalg.norm(u)); twoJ.append(tj); twoM.append(tm); u = Jp.T @ W[-1]
W = np.array(W).T; twoJ = np.array(twoJ); twoM = np.array(twoM)
T = lambda A: W.T @ A @ W
H0 = lam*(T(LS) + 15*np.eye(66)); EJ = np.diag(H0)
assert np.allclose(H0, np.diag(EJ), atol=1e-8) and abs(EJ[6]-D) < 1e-8
C = {kq: T(np.kron(CL[kq], E6)) for kq in CL}
sZ, sP = T(np.kron(E11, Sz)), T(np.kron(E11, Sp)); jZ, jP = T(Jz), T(Jp)
mz = jZ + sZ; mx = .5*(jP + jP.T + sP + sP.T)
pos = lambda tj, tm: int(np.where((twoJ == tj) & (twoM == tm))[0][0])
null6 = max(abs(C[6, q][:6, :6]).max() for q in range(-6, 7))
assert null6 < 1e-13 and abs(C[4, 0][:6, :6]).max() > 1e-2
wt = [R(F(5+M)*F(5-M), F(5-M)*F(M)) for M in range(5, -1, -1)]
wt = [x/sum(wt) for x in wt]; MS = [R(5, 2)-M for M in range(5, -1, -1)]
assert np.allclose([W[6*k+5-k, 0]**2 for k in range(6)], [float(x) for x in wt])
assert sum(a*b for a, b in zip(wt, vML)) == 0
gJ = 1 + sum(a*b for a, b in zip(wt, MS))/R(5, 2)
kap = sum(a*b*c for a, b, c in zip(wt, vML, MS)); k_ = float(kap)
assert kap == R(850, 99099) and gJ == R(2, 7)
Ms = np.array([2.5, 1.5, .5]); p5 = np.array([1., -5, 10]); tms = (5, 3, 1)
assert abs(mz[14:, :6]).max() < 1e-12 and abs(mx[14:, :6]).max() < 1e-12
sz2 = np.array([mz[pos(7, t), pos(5, t)]**2 for t in tms])
assert np.allclose(sz2, 15/98*(49/4 - Ms**2))
com = lambda a, b: a @ b - b @ a
z, p = jZ[:6, :6], jP[:6, :6]
cas = lambda X: com(z, com(z, X)) + .5*(com(p, com(p.T, X)) + com(p.T, com(p, X)))
for q in range(-6, 7):
    for S_ in (sZ, sP, sP.T):
        X = (C[6, q] @ S_)[:6, :6]; assert np.allclose(cas(X), 30*X, atol=1e-12)
X = (C[4, 0] @ sZ)[:6, :6]; assert not np.allclose(cas(X), 30*X, atol=1e-3)
X = (C[6, 0] @ sZ)[:6, :6]
assert np.allclose(np.diag(X)[:3], k_*p5) and abs(np.trace(X @ mz[:6, :6])) < 1e-13
def lowest(H, tM, mask, n, mZ, mX):
    st = {}
    for t in (5, 3, 1, -1, -3, -5):
        i = np.where(((tM - t) % 12 == 0) & mask)[0]
        Hb = H[i][:, i]; Hb = Hb.toarray() if hasattr(Hb, "toarray") else Hb
        e, u = eigh(Hb, subset_by_index=[0, min(2, len(i)-1)])
        full = np.zeros((n, len(e))); full[i] = u; st[t] = (e, full)
    g = lambda a, b, O: 2*st[a][1][:, 0] @ (O @ st[b][1][:, 0])
    return (np.array([st[t][0][0] for t in tms]), np.array([g(t, t, mZ) for t in tms]),
            abs(g(5, -5, mX)), abs(g(1, -1, mX)), st)
Hm = lambda b0, b6, b4: H0 + b0*C[6, 0] + b6*(C[6, 6] + C[6, -6]) + b4*C[4, 0]
ALL = twoJ > 0
term = lambda b0=0, b6=0, b4=0, keep=ALL: lowest(Hm(b0, b6, b4), twoM, keep, 66, mz, mx)
slope = lambda keep, j: (term(1, keep=keep)[j] - term(-1, keep=keep)[j])/2
assert np.allclose(slope(ALL, 1), -4*k_*p5/D, rtol=1e-5)
assert np.allclose(slope(twoJ <= 7, 1), -4*k_*p5/D, rtol=1e-5)
assert abs(slope(twoJ != 7, 1)).max() < 1e-9
assert abs(slope(ALL, 3)/(20*k_/D) - 1) < 1e-5
assert abs(term(0, .1)[2]/(0.4*sqrt(231)*k_/D) - 1) < 1e-4 and term(B60)[2] < 1e-10
R2, sh = {}, {}
for tj in range(7, 16, 2):
    J = R(tj, 2); R2[tj] = 6*(tj+1)*w6(5, J, R(5, 2), R(5, 2), 5, 6)**2*RL**2
    el = np.array([float(w3(J, 6, R(5, 2), -R(t, 2), 0, R(t, 2))**2*R2[tj]) for t in tms])
    assert np.allclose(el, [C[6, 0][pos(tj, t), pos(5, t)]**2 for t in tms], atol=1e-14)
    sh[tj] = -el/EJ[pos(tj, 1)]
tot = sum(sh.values())
assert np.allclose((term(20)[0] + term(-20)[0])/800, tot, rtol=1e-4)
share = sh[7].sum()/tot.sum(); assert share < 0.5
cross = np.array([-2*sum(C[4,0][pos(5,t),pos(j,t)]*C[6,0][pos(j,t),pos(5,t)]/EJ[pos(j,t)]
                         for j in range(7, 16, 2)) for t in tms])
fd = (term(10,0,10)[0] - term(10,0,-10)[0] - term(-10,0,10)[0] + term(-10,0,-10)[0])/400
assert np.allclose(fd, cross, rtol=1e-3, atol=1e-10)
a, a14, am, hx = term(B60), term(B60, keep=twoJ <= 7), term(-B60), term(B60, B66)
ez = np.linalg.eigvalsh(Hm(B60, B66, 0) + 1e-4*mx)
pair = np.sort(ez[np.argsort(abs(ez - hx[0][0]))[:2]])
assert abs((pair[1]-pair[0])/1e-4/hx[2] - 1) < 1e-3
stev = np.linalg.solve(np.array([[1, 10, 60], [1, -2, -180], [1, -8, 120.]]), a[0])
# full f^5
Fk, zeta = {2: 80000., 4: 55000., 6: 40000.}, 1200.
HC = sum(.5*Fk[k]*(U[k, q] @ U[k, q].T) for k, q in U)
full = lambda Hf, b0=0, b6=0: lowest((Hf + b0*U[6,0] + b6*(U[6,6]+U[6,-6])).tocsr(),
                                     twoMf, np.ones(N, bool), N, MZf, MXf)
HL = 1e5*HC + 5*lam*LSf; l0, l1 = full(HL), full(HL, B60, B66)
assert np.allclose(l1[0]-l0[0], hx[0], atol=2e-3) and np.allclose(l1[1], hx[1], atol=1e-4)
assert abs(l1[2]-hx[2]) < 1e-4 and abs(l1[3]-hx[3]) < 1e-4
HI = HC + zeta*LSf; i0 = full(HI); e1, u1 = i0[4][1]
JP = LP + SP; J2 = [np.linalg.norm(JP @ u1[:, n])**2 + .75 for n in range(3)]
assert np.allclose(J2, [35/4, 63/4, 99/4], atol=1e-6)
G = np.array([i0[4][t][1][:, 0] for t in i0[4]]).T
assert max(abs(G.T @ (U[6, q] @ G)).max() for q in range(-6, 7)) < 1e-10
sl = (full(HI, 5)[1] - full(HI, -5)[1])/10
assert np.allclose(sl/sl[0], p5, rtol=1e-3)
sl7 = -4*(u1[:,0] @ (U[6,0] @ u1[:,1]))*(u1[:,1] @ (MZf @ u1[:,0]))/(e1[1]-e1[0])
i1, i2 = full(HI, B60), full(HI, B60, B66)
cmK = sc.h*sc.c*100/sc.k; muB = sc.physical_constants["Bohr magneton"][0]*1e3
g0 = 2*float(gJ)*Ms; amp = 10*k_*B60/D/sqrt(sz2[2])
print(f"inputs D, lam, B60, B66, B40 (cm^-1): {f([D, lam, B60, B66, B40], 2)}")
print("E(J'=7/2..15/2) (cm^-1):", f([EJ[pos(j, 1)] for j in range(7, 16, 2)], 1))
print("<m|C60|m>, m=3..0:", [c6[m] for m in (3, 2, 1, 0)])
print("v(ML=5..0):", vML, " R_L^2 =", f([RL**2], 5))
print("462*weights ML=5..0:", [462*x for x in wt], " gJ =", gJ)
print(f"max |P C6q P| = {null6:.1e}")
print(f"kappa = {kap} = {k_:.7f}; 4k, 20k, 40k, 4sqrt231 k = {f([4*k_, 20*k_, 40*k_, 4*sqrt(231)*k_], 5)}")
print("triples below are for M = 5/2, 3/2, 1/2")
print("|<7/2 M|Sz|5/2 M>|:", f(np.sqrt(sz2)))
print("|<7/2 M|C60|5/2 M>|:", f([abs(C[6,0][pos(7,t),pos(5,t)]) for t in tms], 5))
print("R_J'^2, J'=7/2..15/2:", f(R2.values(), 5))
for tj in sh: print(f"2nd-order shift via J'={tj}/2 (cm^-1):", f(sh[tj]*B60**2))
print("2nd-order shift, sum (cm^-1):", f(tot*B60**2))
print("exact 66-state shift, +B60 (cm^-1):", f(a[0]), "; -B60:", f(am[0]))
print("exact 14-state shift, +B60 (cm^-1):", f(a14[0]))
print(f"share of J'=7/2 in mean shift: {share:.4f}; of 9/2: {sh[9].sum()/tot.sum():.4f}")
print("induced E0, b20, b40 (cm^-1):", f(stev, 5))
print(f"overall splitting: {np.ptp(a[0]):.4f} cm^-1 = {np.ptp(a[0])*cmK:.4f} K")
print(f"7/2 amplitude in M=1/2: {amp:.5f}, weight {amp**2:.5f}")
print("gpar Stevens:", f(g0))
print("gpar first order, +B60:", f(g0 - 4*k_*p5*B60/D), "; -B60:", f(g0 + 4*k_*p5*B60/D))
print("gpar exact 66, +B60:", f(a[1]), "; -B60:", f(am[1]))
print("gpar exact 14, +B60:", f(a14[1]))
print(f"first-order zero of gpar(1/2) at B60/D = {float(gJ)/(40*k_):.4f}")
print("gperp(1/2) Stevens, first order, exact:", f([3*gJ, 3*gJ + 20*k_*B60/D, a[3]]))
print(f"|mu_z|(1/2) Stevens {g0[2]/2:.4f} muB = {g0[2]/2*muB:.3e} erg/G")
print(f"|mu_z|(1/2) exact   {abs(a[1][2])/2:.4f} muB = {abs(a[1][2])/2*muB:.3e} erg/G")
print("hexagonal B60+B66 shifts (cm^-1):", f(hx[0]), "; gpar:", f(hx[1]))
print("hexagonal gperp(5/2) first order, exact:", f([4*sqrt(231)*k_*B66/D, hx[2]]))
print("gperp(5/2) exact with B66 alone:", f([term(0, B66)[2]]))
print("B40 alone, Stevens levels (cm^-1):", f(B40*np.diag(C[4, 0])[:3], 3))
print("B40 alone, exact levels (cm^-1):", f(term(0, 0, B40)[0], 3))
print("B40 with +B60 (cm^-1):", f(term(B60, 0, B40)[0], 3))
print("B40 with -B60 (cm^-1):", f(term(-B60, 0, B40)[0], 3))
print("cross term B40*B60 (cm^-1):", f(cross*B40*B60, 3))
print("f^5 LS limit hexagonal shifts (cm^-1):", f(l1[0]-l0[0], 3), "; gperp(5/2):", f([l1[2]]))
print("f^5 inputs F2, F4, F6, zeta (cm^-1):", f([*Fk.values(), zeta], 0))
print("f^5 E(7/2), E(9/2); Lande 7zeta/10 (cm^-1):", f([e1[1]-e1[0], e1[2]-e1[0], .7*zeta], 1))
print("f^5 gJ:", f([i0[1][2]]), "; dgpar/dB60 (per 1000 cm^-1):", f(1e3*sl))
print(f"f^5 share of lowest J=7/2 in slope: {sl7/sl[2]:.4f}")
print("f^5 +B60 shifts (cm^-1):", f(i1[0]-i0[0]), "; gpar:", f(i1[1]))
print("f^5 hexagonal gperp(5/2), gperp(1/2):", f([i2[2], i2[3]]))
print("all good")
```

It prints:

```
inputs D, lam, B60, B66, B40 (cm^-1): 1000.00 285.71 500.00 400.00 1000.00
E(J'=7/2..15/2) (cm^-1): 1000.0 2285.7 3857.1 5714.3 7857.1
<m|C60|m>, m=3..0: [-5/429, 10/143, -25/143, 100/429]
v(ML=5..0): [-25/429, 80/429, -145/1287, -20/143, 20/429, 200/1287]  R_L^2 = 2.20150
462*weights ML=5..0: [252, 126, 56, 21, 6, 1]  gJ = 2/7
max |P C6q P| = 1.5e-15
kappa = 850/99099 = 0.0085773; 4k, 20k, 40k, 4sqrt231 k = 0.03431 0.17155 0.34309 0.52145
triples below are for M = 5/2, 3/2, 1/2
|<7/2 M|Sz|5/2 M>|: 0.9583 1.2372 1.3553
|<7/2 M|C60|5/2 M>|: 0.00895 0.03466 0.06329
R_J'^2, J'=7/2..15/2: 0.13747 0.52872 0.43506 0.09517 0.00440
2nd-order shift via J'=7/2 (cm^-1): -0.0200 -0.3004 -1.0014
2nd-order shift via J'=9/2 (cm^-1): -0.3370 -1.4154 -0.4718
2nd-order shift via J'=11/2 (cm^-1): -0.5258 -0.3287 -0.2301
2nd-order shift via J'=13/2 (cm^-1): -0.1092 -0.0044 -0.0466
2nd-order shift via J'=15/2 (cm^-1): -0.0024 -0.0026 -0.0004
2nd-order shift, sum (cm^-1): -0.9944 -2.0514 -1.7503
exact 66-state shift, +B60 (cm^-1): -0.9770 -2.0111 -1.7673 ; -B60: -1.0119 -2.0912 -1.7302
exact 14-state shift, +B60 (cm^-1): -0.0206 -0.2849 -1.0313
share of J'=7/2 in mean shift: 0.2756; of 9/2: 0.4638
induced E0, b20, b40 (cm^-1): -1.58517 0.04994 0.00181
overall splitting: 1.0341 cm^-1 = 1.4878 K
7/2 amplitude in M=1/2: 0.03164, weight 0.00100
gpar Stevens: 1.4286 0.8571 0.2857
gpar first order, +B60: 1.4114 0.9429 0.1142 ; -B60: 1.4457 0.7714 0.4573
gpar exact 66, +B60: 1.4125 0.9356 0.1094 ; -B60: 1.4467 0.7636 0.4518
gpar exact 14, +B60: 1.4109 0.9389 0.1098
first-order zero of gpar(1/2) at B60/D = 0.8328
gperp(1/2) Stevens, first order, exact: 0.8571 0.9429 0.9390
|mu_z|(1/2) Stevens 0.1429 muB = 1.325e-21 erg/G
|mu_z|(1/2) exact   0.0547 muB = 5.071e-22 erg/G
hexagonal B60+B66 shifts (cm^-1): -3.8251 -4.4276 -2.7181 ; gpar: 1.4011 0.9223 0.1037
hexagonal gperp(5/2) first order, exact: 0.2086 0.2072
gperp(5/2) exact with B66 alone: 0.2081
B40 alone, Stevens levels (cm^-1): 18.759 -56.277 37.518
B40 alone, exact levels (cm^-1): 9.629 -62.297 32.957
B40 with +B60 (cm^-1): 11.824 -62.368 25.548
B40 with -B60 (cm^-1): 5.222 -66.736 36.640
cross term B40*B60 (cm^-1): 3.423 1.810 -5.233
f^5 LS limit hexagonal shifts (cm^-1): -3.825 -4.428 -2.718 ; gperp(5/2): 0.2072
f^5 inputs F2, F4, F6, zeta (cm^-1): 80000 55000 40000 1200
f^5 E(7/2), E(9/2); Lande 7zeta/10 (cm^-1): 1091.5 2357.9 840.0
f^5 gJ: 0.3000 ; dgpar/dB60 (per 1000 cm^-1): -0.0332 0.1659 -0.3318
f^5 share of lowest J=7/2 in slope: 1.0016
f^5 +B60 shifts (cm^-1): -1.2010 -2.6670 -2.6969 ; gpar: 1.4857 0.9777 0.1294
f^5 hexagonal gperp(5/2), gperp(1/2): 0.1994 0.9797
all good
```
